# Solution key: the (2+/+) level of the oxygen vacancy in rutile TiO₂ from DFT and quasiparticle energies

**Question.** The level at which the oxygen vacancy changes from charge 2+ to charge + is found by combining a quasiparticle energy (GW) at a fixed geometry with a relaxation energy from density functional theory (DFT). Two paths are possible. Derive the condition under which they agree. Then predict, first by reasoning and then by calculation, how each path responds to six separate changes of the model in part (b).

## (a) The two paths and their mismatch (5 marks)

**Conventions.** $E(q,R)$ is the ground-state energy of the crystal with a vacancy of charge $q$ (in units of the elementary charge) at the nuclear geometry $R$, for an isolated defect and without nuclear vibration. $R_q$ is the geometry that minimises $E(q,R)$. Electron energies are counted from the quasiparticle valence-band maximum, and all methods share one aligned electrostatic potential. The formation energy then contains the Fermi energy $E_F$ as $qE_F$.

Equal formation energies of the charges $q$ and $q-1$ require $E(q,R_q)+qE_F=E(q-1,R_{q-1})+(q-1)E_F$. The transition level is therefore

$$\varepsilon(q/q-1)=E(q-1,R_{q-1})-E(q,R_q).$$

Define the vertical energy difference and the two relaxation energies:

$$D(R)=E(q-1,R)-E(q,R),$$
$$\lambda_{q-1}=E(q-1,R_q)-E(q-1,R_{q-1}),\qquad \lambda_q=E(q,R_{q-1})-E(q,R_q).$$

Both $\lambda$ are non-negative, because each subtracts the energy at a minimum.

**Path A** adds the electron at $R_q$ and then relaxes the charge $q-1$. **Path B** first deforms the charge $q$ to $R_{q-1}$ and then adds the electron there:

$$\varepsilon=\varepsilon_{\rm add}(R_q)-\lambda_{q-1}\quad\text{(A)},\qquad \varepsilon=\varepsilon_{\rm rem}(R_{q-1})+\lambda_q\quad\text{(B)}.$$

Here $\varepsilon_{\rm add}(R_q)=D(R_q)$ is the electron addition energy of charge $q$, and $\varepsilon_{\rm rem}(R_{q-1})=D(R_{q-1})$ is the electron removal energy of charge $q-1$, both written as energies of the electron level. Equating the paths gives the consistency condition

$$\varepsilon_{\rm add}(R_q)-\varepsilon_{\rm rem}(R_{q-1})=\lambda_q+\lambda_{q-1}.$$

**Combined scheme.** Now take $D$ from quasiparticle energies, $D^{\rm QP}$, and the relaxation energies from DFT, evaluated between the same two geometries. Let $\varepsilon^{\rm DFT}=E^{\rm DFT}(q-1,R_{q-1})-E^{\rm DFT}(q,R_q)$. Inserting the definitions turns both paths into one formula,

$$\varepsilon(R)=\varepsilon^{\rm DFT}+D^{\rm QP}(R)-D^{\rm DFT}(R),$$

with $R=R_q$ for path A and $R=R_{q-1}$ for path B. The combined level is the DFT level plus a quasiparticle correction taken at the geometry $R$.

If the quasiparticle energies are exact, $D^{\rm QP}=D$. With the DFT error $\Delta(R)=D^{\rm DFT}(R)-D(R)$ the mismatch is

$$\varepsilon_A-\varepsilon_B=\Delta(R_{q-1})-\Delta(R_q).$$

It is the change of the DFT error in $E(q-1)-E(q)$ from $R_q$ to $R_{q-1}$. A part of the error that does not depend on geometry cancels.

## (b) Model and reference values (3 marks)

Set $q=2$. A coordinate $x$ runs along a straight line from $R_2$ ($x=0$) to $R_1$ ($x=1$). The model takes parabolic energies, with the DFT minima at the true geometries:

$$E(2,x)=\lambda_2x^2,\qquad E(1,x)=\varepsilon+\lambda_1(1-x)^2,$$
$$E^{\rm DFT}(2,x)=\lambda_2^{\rm DFT}x^2,\qquad E^{\rm DFT}(1,x)=\varepsilon-\delta+\lambda_1^{\rm DFT}(1-x)^2.$$

The following parameters are assumed:

| Assumed parameter | Value (eV) |
|---|---|
| true level $\varepsilon$ | 2.20 |
| true relaxation energy $\lambda_2$ | 0.40 |
| true relaxation energy $\lambda_1$ | 0.50 |
| DFT relaxation energy $\lambda_2^{\rm DFT}$ | 0.34 |
| DFT relaxation energy $\lambda_1^{\rm DFT}$ | 0.38 |
| downward offset $\delta$ of the DFT level | 0.80 |

The quasiparticle energies are exact unless a change says otherwise. The quasiparticle gap is set equal to the compiled transport gap of rutile, 3.05 eV (Jiangang He 2017).

With $a=\lambda_2-\lambda_2^{\rm DFT}$ and $b=\lambda_1-\lambda_1^{\rm DFT}$, the formula of part (a) becomes

$$\varepsilon(x)=\varepsilon+b(1-x)^2-a\,x^2 .$$

Hence $\varepsilon_A=\varepsilon+b$, $\varepsilon_B=\varepsilon-a$ and $\varepsilon_A-\varepsilon_B=a+b$.

The addition energy at $R_2$ is 2.700 eV and the removal energy at $R_1$ is 1.800 eV. Both lie in the gap. Path A gives 2.320 eV, path B gives 2.140 eV, and the mismatch is 0.180 eV. Since $a$ and $b$ are both positive here, the two paths enclose the true level.

## (c) Six changes (2 marks each)

Each change starts again from the reference model.

### Change 1: a smaller constant DFT error

*The offset $\delta$ is reduced to an assumed 0.50 eV.*

**Reasoning.** The offset enters $\varepsilon^{\rm DFT}$ and $D^{\rm DFT}(R)$ equally, and the combined formula subtracts one from the other. The DFT level must rise by the full reduction, while neither combined level moves.

**Calculation.** The DFT level rises from 1.400 eV to 1.700 eV. Paths A and B stay at 2.320 eV and 2.140 eV.

### Change 2: a softer DFT curve for charge +

*$\lambda_1^{\rm DFT}$ is lowered to an assumed 0.30 eV, with the true curves unchanged.*

**Reasoning.** Path A subtracts this relaxation energy, so it rises by the whole reduction. Path B relaxes the other charge state and does not contain it. The mismatch grows by as much as path A rises.

**Calculation.** Path A rises by 0.080 eV to 2.400 eV. Path B remains at 2.140 eV, and the mismatch becomes 0.260 eV.

### Change 3: a larger displacement between the two geometries

*The distance between $R_2$ and $R_1$ is multiplied by an assumed factor $f=$* 1.2*. The true level, the offset and all four force constants are held.*

**Reasoning.** A parabola of fixed force constant gives a relaxation energy proportional to the square of the displacement. All four relaxation energies, and with them $a$ and $b$, are multiplied by $f^2$. Path A moves up, path B moves down, and the mismatch grows by the factor $f^2$.

**Calculation.** The factor $f^2$ is 1.44. Then

$$\varepsilon_A=\varepsilon+f^2b,\qquad \varepsilon_B=\varepsilon-f^2a .$$

Path A rises to 2.373 eV and path B falls to 2.114 eV. The mismatch becomes 0.259 eV. The addition energy at $R_2$ rises to 2.920 eV, which is still below the conduction-band minimum of the model.

### Change 4: a uniform error of the quasiparticle energies

*The quasiparticle energies of the vacancy are too low by an assumed 0.15 eV at every geometry. The band edges are unchanged.*

**Reasoning.** $D^{\rm QP}$ enters both paths with the factor +1. Both levels fall by the full error, and their difference does not change. The mismatch therefore cannot reveal this error.

**Calculation.** Path A falls to 2.170 eV and path B to 1.990 eV, with the mismatch still 0.180 eV. Both values now lie below the true level of 2.20 eV, so the two paths no longer enclose it. With $a=b=0$ the paths would agree and both would still be wrong by the uniform error. Path agreement is thus necessary for both paths to be exact, but not sufficient.

### Change 5: the valence-band maximum taken from DFT

*The levels are counted from the DFT valence-band maximum, which is assumed to lie 0.50 eV above the quasiparticle one on the common potential scale.*

**Reasoning.** Raising the zero of energy lowers every level counted from it by the same amount. Both paths fall and the mismatch stays. If the quasiparticle gap is then added to the DFT valence-band maximum, the conduction-band minimum is placed too high, and the vacancy level appears too deep by the same amount.

**Calculation.** Path A is reported at 1.820 eV and path B at 1.640 eV. The apparent depth below the conduction-band minimum on path A grows from 0.730 eV to 1.230 eV.

### Change 6: the quasiparticle correction taken halfway

*The correction is evaluated at $x=1/2$ instead of at an end point.*

**Reasoning.** Since $a$ and $b$ are positive, $\varepsilon(x)$ falls steadily from path A to path B, so the new level lies between them. At the midpoint each parabola has half its full displacement, and each relaxation error is a quarter of its end-point value. The two errors enter with opposite signs and partly cancel.

**Calculation.** The midpoint gives

$$\varepsilon(1/2)=\varepsilon+\frac{b-a}{4},\qquad \frac{\varepsilon_A+\varepsilon_B}{2}=\varepsilon+\frac{b-a}{2}.$$

The midpoint level is 2.215 eV, and the mean of the two paths is 2.230 eV. The midpoint deviates from the true level by half as much as the mean does. The deviation vanishes where $b(1-x)^2=a x^2$, that is at

$$x^*=\frac{\sqrt b}{\sqrt a+\sqrt b},$$

which is 0.586 in this model.

## Summary of the path responses

| Case | Path A (eV) | Path B (eV) | Mismatch (eV) |
|---|---|---|---|
| Reference | 2.320 | 2.140 | 0.180 |
| 1: smaller DFT offset | 2.320 | 2.140 | 0.180 |
| 2: softer DFT curve | 2.400 | 2.140 | 0.260 |
| 3: larger displacement | 2.373 | 2.114 | 0.259 |
| 4: uniform quasiparticle error | 2.170 | 1.990 | 0.180 |
| 5: DFT valence-band maximum | 1.820 | 1.640 | 0.180 |

The mismatch responds to changes 2 and 3, which alter how the DFT error varies between the two geometries. It does not respond to changes 1, 4 and 5, which shift energies equally at both geometries.